The electron localization function from same-spin pair probability, part 2

The electron localization function, ELF, is built from the probability of finding two electrons of the same spin close together. The question now is what it says about a single electron, and what changes with more.

Atomic units are used, with lengths in bohr. The state is a single Slater determinant unless another is named. For one spin direction, with occupied orthonormal spatial orbitals ψ_i, which may be complex,

ρ(r) = Σ_i |ψ_i(r)|²

τ(r) = Σ_i |∇ψ_i(r)|²

j(r) = Im Σ_i ψ_i*(r) ∇ψ_i(r)

γ(r,r') = Σ_i ψ_i(r) ψ_i*(r')

Here ρ is the density, τ is twice the positive kinetic-energy density, and j is the current density. The density of ordered same-spin pairs is

P(r,r') = ρ(r) ρ(r') − |γ(r,r')|².    (1)

The conditional density, given one electron at r, is P_c(r,r') = P(r,r')/ρ(r). For smooth orbitals, its average over directions at a small distance s = |s| is

⟨P_c(r,r+s)⟩ = (s²/3) D(r) + O(s⁴)    (3)

D = (1/ρ) Σ_{i<j} |ψ_i ∇ψ_j − ψ_j ∇ψ_i|².    (4)

Expanding the square, in part (c), gave the local formula

D = τ − |∇ρ|²/(4ρ) − |j|²/ρ.    (5)

A uniform electron gas of the same spin density, with k_F = (6π²ρ)^(1/3), has

D₀ = (3/5) k_F² ρ = (3/5)(6π²)^(2/3) ρ^(5/3).    (6)

With χ = D/D₀,

ELF = 1/(1 + χ²).    (7)

The numerical example uses the orbitals of H2+ in the aug-cc-pVTZ basis, with protons clamped at z = −1 and z = +1 bohr. The lowest orbital, σ_g, is even under reflection in the plane z = 0; the next, σ_u, is odd. Above them lies a degenerate pair of π orbitals.

Part (e) asks for the localization function of an arbitrary one-electron density, first from the pair probability and then from the local formula, and for what happens at a node.

**Solution.** With one occupied orbital there is no pair i < j. The sum in D is empty, so D = 0. The more basic statement is that P vanishes at every separation: there is no second electron to find. With D₀ > 0 wherever ρ > 0,

χ = 0 and ELF = 1.

The local formula must agree. Let n(r) be the density and θ(r) the phase, and write, in a region where n > 0,

ψ = √n exp(iθ).

Its gradient is

∇ψ = exp(iθ) [ ∇n/(2√n) + i √n ∇θ ].

The bracket has a real and an imaginary part, so its squared magnitude is

τ = |∇n|²/(4n) + n|∇θ|².

The current is

j = Im(ψ*∇ψ) = Im[ ½∇n + i n∇θ ] = n∇θ,

and |j|²/n = n|∇θ|². The two subtractions in D remove the two terms of τ, one each:

D = |∇n|²/(4n) + n|∇θ|² − |∇n|²/(4n) − n|∇θ|² = 0.

Nothing was assumed about the potential, the energy or the shape of n. The state may be a ground state, an excited state or a trial function in a poor basis. The local formula does, however, require a pure state, described by one orbital; part (h) treats mixtures.

At a node ρ = 0, and χ takes the form 0/0. Take a real orbital that behaves as ψ = cz near the plane z = 0. Then ρ = c²z², τ = c², and for z ≠ 0

|∇ρ|²/(4ρ) = (2c²z)²/(4c²z²) = c².

The difference is zero at each z ≠ 0, so the limit of ELF at the node is one. The value at the node itself has to be assigned by this limit. Numerically the region is delicate, because D₀ falls as |z|^(10/3) and any error in D is divided by it. For σ_u, the calculated ELF at a distance of 0.01 bohr from the node is 1.0000000.

The result also applies to each spin of a two-electron singlet, such as the ground state of a free helium atom. There is one electron of each spin, so the same-spin pair density is zero. This remains true when the two electrons are correlated, because their correlation concerns opposite spins. The local formula for D, on the other hand, was derived for a determinant and need not hold for the correlated state.

### (f) An orbital that carries current

Suppose the term in j is omitted. Find the resulting error for one electron in an orbital proportional to exp(iφ), where φ is the angle around the molecular axis.

**Solution.** Part (e) shows that without the current term the formula leaves

D' = n|∇θ|².

Here θ = φ. At distance R from the axis, |∇φ| = 1/R, so D' = n/R² and

D'/D₀ = (n/R²)/((3/5)k_F² n) = 5/(3 k_F² R²).

The error is large where k_F R is small, that is, close to the axis or at low density. For the complex π orbital of H2+, the incomplete formula gives 0.044 at (0.7, 0.4, 0.6) bohr, 0.071 at (1.0, −0.5, 1.7) bohr and 0.062 at (0.3, 0.8, −0.4) bohr. In larger bases these values fall slightly, to about 0.042, 0.068 and 0.060. With the current included, the three values are one to within the rounding of the calculation.

A real π orbital from the same degenerate pair has no current and needs no such term. The incomplete formula would thus assign different localization to two pure one-electron states, although neither contains a pair.

### (g) A second orbital

Two electrons of the same spin occupy real orbitals ψ_1 and ψ_2. Find a form of χ that shows where ELF falls below one. Is it enough for one orbital to supply all the density at the point considered?

**Solution.** Where ρ > 0, the two real values can be written with an angle α(r):

ψ_1 = √ρ cos α, ψ_2 = √ρ sin α.

Their gradients are

∇ψ_1 = cos α ∇√ρ − √ρ sin α ∇α

∇ψ_2 = sin α ∇√ρ + √ρ cos α ∇α.

In ψ_1∇ψ_2 − ψ_2∇ψ_1 the terms with ∇√ρ cancel, leaving

ρ (cos²α + sin²α) ∇α = ρ∇α.

Hence D = |ρ∇α|²/ρ = ρ|∇α|², and

χ = ρ|∇α|²/((3/5)k_F²ρ) = 5|∇α|²/(3k_F²).    (8)

What matters is how quickly the mixture of the two orbitals changes in space, compared with the Fermi wave vector of the local density. Their shares at one point do not decide the matter. At the midpoint of H2+, σ_u vanishes and σ_g supplies all the density, yet ∇α is not zero because σ_u has a slope there.

Localized combinations make this easier to picture. Form

ψ_R = (σ_g + σ_u)/√2, ψ_L = (σ_g − σ_u)/√2,

with the sign of σ_u chosen positive on the right. This mixing shifts α by a constant and may reverse its sign, so |∇α| is unchanged. At the midpoint the two localized orbitals contribute equally: the point lies on the boundary between the region of one electron and the region of the other.

The condition for ELF = 1 throughout a connected region follows too. Equation (8) requires ∇α = 0 there, so the two orbitals must be proportional to each other in that region. A suitable rotation then leaves one of them nonzero and the other zero. A value near one therefore signals that, after such a rotation, the spin channel behaves locally like one orbital.

### (h) A mixture of one-electron states

A single electron is in state ψ_k with probability w_k, where the w_k add to one. What does the pair probability give, and what does the local formula give if the averaged ρ, τ and j are inserted?

**Solution.** Each member of the mixture contains one electron, so each has P = 0. The average of zeros is zero, and the localization function defined by the pair probability is still one.

The averaged ρ, τ and j are the same as those of a set of functions √w_k ψ_k. The algebra of part (c) did not use orthogonality, so it applies to this set:

D_mix = (1/ρ) Σ_{k<l} w_k w_l |ψ_k∇ψ_l − ψ_l∇ψ_k|².

This is positive at every point where ψ_k∇ψ_l − ψ_l∇ψ_k is nonzero for at least one pair of members with nonzero weight. It can vanish at particular points even when the members differ. It does not describe electron pairs, because the step from P to the local formula assumed a determinant with fully occupied orbitals.

For positive real orbitals, let g_k = ∇ln ψ_k and let p_k = w_kψ_k²/ρ be the share of member k in the density. Then τ = ρ Σ_k p_k|g_k|² and ½∇ρ = ρ Σ_k p_k g_k, so

D_mix = ρ [ Σ_k p_k|g_k|² − |Σ_k p_k g_k|² ].

The bracket is the variance of the logarithmic slope. Since D₀ is proportional to ρ^(5/3), the ratio D_mix/D₀ is this variance divided by a constant times ρ^(2/3). A small variance can become visible where the density is low.

### (i) Numbers for H2+

Use the local quantities at z = 0.5 bohr on the axis to evaluate ELF for one electron and for two same-spin electrons without mutual repulsion. Then assess what the clamped, noninteracting model leaves out.

**Solution.** The proton separation of 2.0 bohr is 0.1058 nm. For one electron in σ_g,

ρ = 0.12042 bohr^−3

τ = 0.01901 bohr^−5

|∇ρ|²/(4ρ) = 0.01901 bohr^−5.

The orbital is real, so D = 0.01901 − 0.01901 = 0 to the digits shown. The reference is D₀ = 0.26770 bohr^−5, and ELF = 1.

Now place a second electron of the same spin in σ_u, with the orbitals and protons held fixed. The density becomes 0.16286 bohr^−3, and

D = 0.22101 − 0.12109 = 0.09992 bohr^−5

χ = 0.09992/0.44274 = 0.2257

ELF = 1/(1 + 0.2257²) = 0.952.

The share of σ_u in the density is (0.16286 − 0.12042)/0.16286 = 0.261, which gives sin α = 0.510 and α = 30.7°. The share of the right-hand localized orbital is

½(cos α + sin α)² = ½(1 + sin 2α) = 0.94.

In the localized picture the point already belongs mainly to one electron. At the midpoint, where the shares are equal, ELF is 0.613. At z = 1.5 bohr, beyond the proton, it is 0.999. The digits above belong to the aug-cc-pVTZ basis. In near-complete bases the one-electron τ at z = 0.5 bohr is about 0.018 bohr^−5, the two-electron D is about 0.095 bohr^−5, and ELF is 0.956 there and 0.600 at the midpoint.

This two-electron contrast leaves out, among other things, the response of the protons to the second electron, which was not calculated, and electron repulsion, which is a large omission. The first-order value of the repulsion is 10.9 eV, comparable with the gap of 11.8 eV between σ_g and σ_u. A full configuration-interaction calculation in the same basis includes the repulsion, with the protons still fixed. Since that state is not a determinant, D was taken from the short-distance limit of its pair density. The midpoint value rises from 0.613 to 0.769, an increase of 25% in this basis relative to the value without repulsion. At z = 0.5 bohr it rises from 0.952 to 0.979. The weight of the original determinant is 0.953, so a state that is mostly this determinant can still have a noticeably different ELF. Both the density and the pair probability change, and these numbers do not separate their effects. The two-electron values also depend on the basis. In aug-cc-pVQZ the midpoint values are 0.599 without repulsion and 0.781 with it, and adding basis functions at the midpoint raises the latter to about 0.81. The rise is then 30 to 34%, so its direction is secure but its size is not converged. At z = 0.5 bohr the correlated value moves to 0.982.

The one-electron result needs no repulsion correction. The total energy, including the proton repulsion, is −16.39 eV, with a basis error of 0.009 eV relative to a separate solution of the clamped-proton equation in spheroidal coordinates. That error does not move ELF from one, because part (e) holds for any orbital.

Proton motion matters in a different way. A harmonic estimate gives a zero-point spread of 0.227 bohr in the proton separation. If ρ and τ are averaged over this spread and inserted in the local formula, the result at z = 4.0 bohr falls slightly below one, while the pair probability still gives exactly one. The calculated value there, 0.984, is sensitive to the basis: aug-cc-pVQZ gives 0.999, aug-cc-pV5Z gives 0.991, and a large even-tempered basis gives 0.984 again. In any case the deviation reflects the misapplied formula and not electron pairs. At the midpoint the formula also gives one: every member of the mixture has zero gradient there by symmetry, so τ and ∇ρ both vanish. Thermal excitation to σ_u is negligible at 300 K, as the gap is 458 times kT.

### (j) Reading the function in a chalcogenide

What does the one-electron result imply for the use of ELF as a measure of bonding or lattice polarity in a phase-change material?

**Solution.** Part (e) holds for any shape of the density. In a one-electron molecule with two unequal nuclei, the density may be shared almost evenly or lie mostly at one end. ELF equals one in both cases. A high value therefore does not by itself measure charge transfer, bond strength or electric polarization. It reports a low probability of finding a same-spin neighbour, relative to the uniform gas, and this can occur in a bond or in a lone pair.

Crystalline GeTe, a phase-change material with a polar distortion at room temperature, is far from the example. Its shorter and longer Ge–Te distances are roughly 0.28 and 0.32 nm, against 0.1058 nm between the protons here, and many valence orbitals of each spin overlap. The assumption that fails is that of one orbital per spin. In the model, adding one further orbital lowers the midpoint value from 1 to about 0.6 without repulsion, or to about 0.8 with it; neither number is an estimate for GeTe. Spin–orbit coupling, which is appreciable for tellurium, also mixes the two spin directions and weakens the separation into channels on which the definition rests. Its effect on ELF was not calculated. The map can show whether the surroundings of an atom are lopsided, but the polarization has to come from a calculation of the charge displacement.

The numerical output below lists the computed values.

Calculated quantities

```
proton separation: 2.0 bohr = 0.1058 nm
H2+ total energy, aug-cc-pVTZ: -16.3895 eV
basis error of that energy: 0.0090 eV
At z = 0.5 bohr on the axis (midpoint is z = 0):
 one electron: rho = 0.12042 bohr^-3, tau = 0.01901 bohr^-5
  |grad rho|^2/(4 rho) = 0.01901 bohr^-5, D = 0.00000 bohr^-5
  D0 = 0.26770 bohr^-5, D/D0 = 0.00000, ELF = 1.00000
 two same-spin, no repulsion: rho = 0.16286 bohr^-3, tau = 0.22101 bohr^-5
  |grad rho|^2/(4 rho) = 0.12109 bohr^-5, D = 0.09992 bohr^-5
  D0 = 0.44274 bohr^-5, D/D0 = 0.22568, ELF = 0.95154
ELF on axis: z (bohr), one electron, two without repulsion,
 two with repulsion (full CI), orbital formula on vibrational mixture
 0.0  1.00000  0.61302  0.76895  1.00000
 0.5  1.00000  0.95154  0.97869  1.00000
 1.5  1.00000  0.99928  0.99981  0.99999
 2.5  1.00000  0.99743  0.99950  0.99997
 4.0  1.00000  0.98731  0.99950  0.98415
Two-electron determinant at (0.7, 0.4, 0.6) bohr:
 D from orbitals = 0.028770 bohr^-5
 s = 0.40 bohr: 3 <P_cond>/s^2 = 0.028299 bohr^-5
 s = 0.20 bohr: 3 <P_cond>/s^2 = 0.028670 bohr^-5
 s = 0.10 bohr: 3 <P_cond>/s^2 = 0.028746 bohr^-5
 s = 0.05 bohr: 3 <P_cond>/s^2 = 0.028764 bohr^-5
 error ratio on halving s from 0.10 bohr: 4.040
three-electron pair density, explicit / formula: 1.000000
integral of three-electron conditional density: 2.00000
uniform gas: kF = 1.3 bohr^-1, rho = 0.037100 bohr^-3
 D0 quadrature = 0.037620, formula = 0.037620 bohr^-5
largest |ELF - 1|, three one-electron orbitals: 0.0e+00
ELF of second orbital 0.01 bohr from its node: 1.0000000
pi orbital with current, ELF if j is left out:
 at (0.7, 0.4, 0.6) bohr: 0.04417
 at (1.0, -0.5, 1.7) bohr: 0.07097
 at (0.3, 0.8, -0.4) bohr: 0.06246
zero-point rms spread of proton separation: 0.2269 bohr
gap to second orbital: 11.840 eV
gap / kT at 300 K: 458
first-order repulsion of the two electrons: 10.885 eV
weight of the no-repulsion determinant in full CI: 0.9529
```
